# Interband coherence in the Wigner lattice thermal conductivity of two phonon branches: verification in Python

```python
# Result under test: interband (coherence) part of the Wigner lattice thermal
# conductivity of two phonon branches,
#   kappa_C = mean_q 2 (w1+w2)/4 (C1/w1+C2/w2) |v12|^2 G/(d^2+G^2) / volume,
# with w = angular frequency, C = heat capacity of a mode, d = w2-w1,
# G = mean of the two full linewidths, v12 = <1|dD/dq|2>/(w1+w2),
# D = dynamical matrix. It peaks at G = d for a given wavevector.
# Internal units: nm, ps, rad/ps, K, J. Printed frequencies are w/(2 pi) in THz.
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_sylvester
from scipy.optimize import minimize_scalar

TP = 2 * np.pi
HB = sc.hbar * 1e12            # J per (rad/ps)
KB = sc.k
CELL, AREA = 0.5, 0.25         # nm, nm^2
SCALE = 1e21 / (CELL * AREA)   # J/K nm^2/ps per cell -> W/(m K)
A0, A1 = 7.5, 8.7              # THz, branch A at zone centre and edge
B0, B1 = 8.3, 7.9              # THz, branch B at zone centre and edge
GAP = 0.4                      # THz, splitting parameter of the mixing
TEMP = 300.0
GAM = TP * np.array([0.3, 0.5])  # linewidths of lower and upper branch

MEAN_A, HALF_A = (A0**2 + A1**2) / 2, (A0**2 - A1**2) / 2
MEAN_B, HALF_B = (B0**2 + B1**2) / 2, (B0**2 - B1**2) / 2
COSX = (MEAN_B - MEAN_A) / (HALF_A - HALF_B)
QX = np.arccos(COSX) / CELL                  # crossing of unmixed branches
NUX = np.sqrt(MEAN_A + HALF_A * COSX)        # frequency at that crossing


def dag(m):
    return np.conj(np.swapaxes(m, -1, -2))


def dynamical(q, gap=GAP, offset=0.0):
    """Dynamical matrix and its q derivative; offset = atomic shift in nm."""
    q = np.asarray(q, float)
    D = np.zeros(q.shape + (2, 2), complex)
    dD = np.zeros_like(D)
    c, s = np.cos(q * CELL), np.sin(q * CELL)
    D[..., 0, 0] = MEAN_A + HALF_A * c
    D[..., 1, 1] = MEAN_B + HALF_B * c
    dD[..., 0, 0] = -HALF_A * CELL * s
    dD[..., 1, 1] = -HALF_B * CELL * s
    mix = gap * NUX * np.exp(1j * q * offset)
    D[..., 0, 1], D[..., 1, 0] = mix, mix.conj()
    dmix = 1j * offset * mix
    dD[..., 0, 1], dD[..., 1, 0] = dmix, dmix.conj()
    return D * TP**2, dD * TP**2


def modes(q, gap=GAP, offset=0.0):
    D, dD = dynamical(q, gap, offset)
    w2, e = np.linalg.eigh(D)
    w = np.sqrt(w2)
    v = dag(e) @ dD @ e / (w[..., :, None] + w[..., None, :])
    return w, e, v


def bose(w, T):
    return 1 / np.expm1(HB * w / (KB * T))


def capacity(w, T):
    x = HB * w / (2 * KB * T)
    return KB * (x / np.sinh(x))**2


def from_modes(values, e):
    """Matrix with given eigenvalues in the atomic-coordinate basis."""
    return (e * values[..., None, :]) @ dag(e)


def zone(n):
    return (np.arange(n) + 0.5) * TP / (CELL * n) - np.pi / CELL


def split(q, gam, T=TEMP, gap=GAP, offset=0.0, kubo=False):
    """Derived formula: population and coherence terms at each q."""
    w, e, v = modes(q, gap, offset)
    g = np.broadcast_to(gam, w.shape)
    C = capacity(w, T)
    pop = (C * np.abs(np.einsum('...ii->...i', v))**2 / g).sum(-1)
    w1, w2 = w[..., 0], w[..., 1]
    d, G = w2 - w1, g.mean(-1)
    if kubo:
        weight = HB * ((w1 + w2) / 2)**2 / T * (bose(w1, T) - bose(w2, T)) / d
    else:
        weight = (w1 + w2) / 4 * (C[..., 0] / w1 + C[..., 1] / w2)
    coh = 2 * weight * np.abs(v[..., 0, 1])**2 * G / (d**2 + G**2)
    return SCALE * pop, SCALE * coh


def decay_of_wave(gam, T=TEMP, gap=GAP, offset=0.0, true_eq=False,
                  k=1e-3, n=240):
    """Conductivity from energy loss of a temperature wave exp(ikx).
    Uses the exact commutator of the harmonic motion, no velocities."""
    total = 0.0
    for q in zone(n):
        wp, ep, _ = modes(q + k / 2, gap, offset)
        wm, em, _ = modes(q - k / 2, gap, offset)
        P, M = from_modes(wp, ep), from_modes(wm, em)
        GP, GM = from_modes(gam, ep), from_modes(gam, em)
        if true_eq:   # first-order change of the local Gibbs state
            slope = ((bose(wp, T)[:, None] - bose(wm, T)[None, :])
                     / (wp[:, None] - wm[None, :]))
            energy = (wp[:, None] + wm[None, :]) / 2
            n0 = ep @ (-energy * slope / T * (dag(ep) @ em)) @ dag(em)
        else:         # Wigner symbol of the Bose function
            w, e, _ = modes(q, gap, offset)
            n0 = from_modes(capacity(w, T) / (HB * w), e)
        dens = solve_sylvester(1j * P + GP / 2, -1j * M + GM / 2,
                               (GP @ n0 + n0 @ GM) / 2)
        rate = -1j * (P @ dens - dens @ M)
        total += np.trace((P + M) / 2 @ rate).real
    return -HB * SCALE * total / (n * k**2)


def root(q, gap, offset=0.0):
    w, e, _ = modes(q, gap, offset)
    return from_modes(w, e)


def matrix_solution(q, gmat, T=TEMP, gap=GAP):
    """Steady Wigner equation solved as a matrix problem at one q."""
    h = 1e-4
    w, e, _ = modes(q, gap)
    Om = from_modes(w, e)
    V = (root(q + h, gap) - root(q - h, gap)) / (2 * h)
    dD = (dynamical(q + h, gap)[0] - dynamical(q - h, gap)[0]) / (2 * h)
    F = from_modes(capacity(w, T) / (HB * w), e)
    dens = solve_sylvester(1j * Om + gmat / 2, -1j * Om + gmat / 2,
                           -(V @ F + F @ V) / 2)
    flux, dens = dag(e) @ dD @ e / 2, dag(e) @ dens @ e
    all_terms = -HB * SCALE * np.trace(flux @ dens).real
    pop = -HB * SCALE * np.sum(np.diag(flux) * np.diag(dens)).real
    return pop, all_terms - pop


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


Q = zone(400)

# Velocity matrix against a finite difference of the matrix square root.
h = 1e-4
w, e, v = modes(2.0, GAP, 0.1)
Vnum = (root(2.0 + h, GAP, 0.1) - root(2.0 - h, GAP, 0.1)) / (2 * h)
assert np.allclose(dag(e) @ Vnum @ e, v, atol=1e-6)

# Whole formula against the decay of a long temperature wave.
# Finite wavelength leaves a relative error of order (k v/linewidth)^2.
wave_error = 0.0
for factor in (0.25, 1.0, 4.0):
    p, c = split(Q, factor * GAM, offset=0.1)
    direct = decay_of_wave(factor * GAM, offset=0.1)
    assert c.mean() > 0.01 * direct
    wave_error = max(wave_error, abs((p + c).mean() / direct - 1))
assert wave_error < 1e-4

# Cold, widely split case: the two local equilibria give different weights.
cold, wide = 60.0, 1.2
p, cw = split(Q, 3 * GAM, cold, wide)
ck = split(Q, 3 * GAM, cold, wide, kubo=True)[1]
direct_w = decay_of_wave(3 * GAM, cold, wide)
direct_k = decay_of_wave(3 * GAM, cold, wide, true_eq=True)
assert close((p + cw).mean(), direct_w, 1e-4)
assert close((p + ck).mean(), direct_k, 1e-4)
assert abs(direct_w - direct_k) > 1e-3 * direct_w
cold_change = ck.mean() / cw.mean() - 1

# No mixing: crossing branches conduct independently, with no extra term.
same = np.full(2, GAM.mean())


def separate(q):
    """Sum over two scalar branches, each with its own slope."""
    out = 0.0
    for j in (0, 1):
        def f(x):
            return np.sqrt(dynamical(x, 0.0)[0][..., j, j].real)
        speed = (f(q + h) - f(q - h)) / (2 * h)
        out = out + SCALE * capacity(f(q), TEMP) * speed**2 / same[0]
    return out


assert close(decay_of_wave(same, gap=0.0), separate(Q).mean(), 1e-4)

# Peak and half-way point at one wavevector, from the matrix solution.
w, e, v = modes(QX)
sep = w[1] - w[0]
best = minimize_scalar(
    lambda t: -matrix_solution(QX, np.exp(t) * np.eye(2))[1] / SCALE / KB,
    bounds=(np.log(sep / 20), np.log(sep * 20)), method='bounded',
    options={'xatol': 1e-9})
peak = np.exp(best.x)
assert close(peak, sep, 1e-4)


def ratio(mean_width):
    g = mean_width * np.array([0.75, 1.25])
    p1, c1 = matrix_solution(QX, from_modes(g, e))
    return c1 / p1


halfway = ratio(sep) / ratio(1e4 * sep)
assert close(halfway, 0.5, 1e-4)

# Nearly degenerate avoided crossing: the sum recovers the unmixed value.
tiny = 0.004
pt, ct = matrix_solution(QX, same[0] * np.eye(2), gap=tiny)
free = separate(QX)
assert close(pt + ct, free, 2e-3) and pt < 0.5 * free

# Zone average: the peak lies inside the range of separations.
wz, ez, vz = modes(Q)
sepz = wz[:, 1] - wz[:, 0]
shape = GAM / GAM.mean()
zb = minimize_scalar(lambda t: -split(Q, np.exp(t) * shape)[1].mean(),
                     bounds=(np.log(0.05), np.log(60.0)), method='bounded')
zpeak = np.exp(zb.x)
assert sepz.min() < zpeak < sepz.max()

# Worked example and sizes of neglected effects.
px, cx = split(QX, GAM)
pz, cz = split(Q, GAM)
KP, KC = pz.mean(), cz.mean()
KT = KP + KC
FILM = 10.0
vd = np.abs(np.einsum('nii->ni', vz))
pb, cb = split(Q, GAM + 2 * vd / FILM)
path = np.sqrt((vd**2).mean()) / GAM.mean()
coord = np.diag(TP * np.array([0.5, 0.3]))
gdiag = np.einsum('nji,jk,nki->ni', ez.conj(), coord, ez).real
full = np.mean([sum(matrix_solution(q, coord)) for q in Q])
pd_, cd_ = split(Q, gdiag)
po, co = split(Q, GAM, offset=0.1)
ckz = split(Q, GAM, kubo=True)[1]
w1, w2 = wz.T
wb, G = (w1 + w2) / 2, GAM.mean()
hardy = (ckz * wb**2 / (w1 * w2)).mean() / ckz.mean() - 1
n1, n2 = bose(w1, TEMP), bose(w2, TEMP)
pair = (ckz * sepz**2 / (4 * w1 * w2) * (1 + n1 + n2) / (2 * wb)
        * sepz / (n1 - n2) * (sepz**2 + G**2) / (4 * wb**2 + G**2))
HOT = 358.0
ph, ch = split(Q, GAM * HOT / TEMP, HOT)
SOUND, GAC = 4.0, 0.1
acoustic = SCALE * KB * SOUND**2 / (TP * GAC)

print(f"cell length {CELL} nm, cross-section {AREA} nm^2")
print(f"branch A, zone centre and edge: {A0} {A1} THz")
print(f"branch B, zone centre and edge: {B0} {B1} THz")
print(f"splitting parameter {GAP} THz, temperature {TEMP:.0f} K")
print(f"linewidths lower, upper: {GAM[0]/TP:.2f} {GAM[1]/TP:.2f} THz")
print("-- at the crossing wavevector --")
print(f"wavevector {QX:.4f} 1/nm, unmixed frequency {NUX:.4f} THz")
print(f"frequencies {w[0]/TP:.4f} {w[1]/TP:.4f} THz")
print(f"separation {sep/TP:.4f} THz = {sep:.4f} rad/ps")
print(f"mean linewidth {G/TP:.4f} THz = {G:.4f} rad/ps")
print(f"v11, v22: {v[0,0].real:.4f} {v[1,1].real:.4f} km/s")
print(f"|v12|: {abs(v[0,1]):.4f} km/s")
C = capacity(w, TEMP) / KB
print(f"mode heat capacities {C[0]:.4f} {C[1]:.4f} k_B")
print(f"Lorentz factor {G/(sep**2+G**2):.4f} ps")
print(f"local population term {px:.4f} W/(m K)")
print(f"local coherence term {cx:.4f} W/(m K)")
print(f"mean linewidth at peak, matrix solution {peak/TP:.4f} THz")
print(f"ratio at linewidth=separation over limit {halfway:.5f}")
print("-- whole zone --")
print(f"separation min, max: {sepz.min()/TP:.4f} {sepz.max()/TP:.4f} THz")
print(f"kappa_P {KP:.4f}, kappa_C {KC:.4f}, sum {KT:.4f} W/(m K)")
print(f"coherence share {100*KC/KT:.1f} %")
print(f"kappa_C peaks at mean linewidth {zpeak/TP:.4f} THz")
print("mean linewidth THz, kappa_P, kappa_C W/(m K), share %")
for g in (0.05, 0.1, 0.2, 0.4, 0.8, 1.6):
    p, c = (x.mean() for x in split(Q, TP * g * shape))
    print(f"  {g:.2f}  {p:.4f}  {c:.4f}  {100*c/(p+c):.1f}")
print(f"largest error against wave decay {wave_error:.1e}")
print(f"-- crossing, splitting {tiny} THz, widths {same[0]/TP:.2f} THz --")
print(f"population / unmixed value {100*pt/free:.2f} %")
print(f"population+coherence / unmixed {100*(pt+ct)/free:.2f} %")
print("-- neglected effects --")
print(f"rms mean free path {path:.3f} nm, film {FILM:.0f} nm")
print(f"film boundaries: sum changes {100*((pb+cb).mean()/KT-1):.2f} %")
print("off-diagonal damping, coordinate widths A 0.5, B 0.3 THz:")
print(f"  sum changes vs diagonal part only: {100*(full/(pd_+cd_).mean()-1):.2f} %")
print(f"atomic offset 0.1 nm: kappa_C changes {100*(co.mean()/KC-1):.2f} %")
print(f"true local equilibrium: kappa_C {100*(ckz.mean()/KC-1):.3f} %")
print(f"  same at {cold:.0f} K, splitting {wide} THz, widths x3:"
      f" {100*cold_change:.2f} %")
print(f"other harmonic energy density: kappa_C {100*hardy:.3f} %")
print(f"pair terms / kappa_C {pair.mean()/ckz.mean():.1e}")
print(f"mean linewidth / frequency {G/wb.mean():.4f}")
print(f"at {HOT:.0f} K, widths prop. to T: kappa_P {ph.mean():.4f},"
      f" kappa_C {ch.mean():.4f} W/(m K)")
print(f"acoustic inputs: {SOUND} km/s, {GAC} THz, 3 branches")
print(f"acoustic branches, rough upper size {acoustic:.2f} W/(m K)")
print("all good")
```

Running it gives:

```
cell length 0.5 nm, cross-section 0.25 nm^2
branch A, zone centre and edge: 7.5 8.7 THz
branch B, zone centre and edge: 8.3 7.9 THz
splitting parameter 0.4 THz, temperature 300 K
linewidths lower, upper: 0.30 0.50 THz
-- at the crossing wavevector --
wavevector 3.0922 1/nm, unmixed frequency 8.1074 THz
frequencies 7.9049 8.3050 THz
separation 0.4001 THz = 2.5140 rad/ps
mean linewidth 0.4000 THz = 2.5133 rad/ps
v11, v22: 0.6436 0.6126 km/s
|v12|: 1.2555 km/s
mode heat capacities 0.8768 0.8650 k_B
Lorentz factor 0.1989 ps
local population term 0.0327 W/(m K)
local coherence term 0.0604 W/(m K)
mean linewidth at peak, matrix solution 0.4001 THz
ratio at linewidth=separation over limit 0.50000
-- whole zone --
separation min, max: 0.4001 0.8995 THz
kappa_P 0.0416, kappa_C 0.0152, sum 0.0568 W/(m K)
coherence share 26.8 %
kappa_C peaks at mean linewidth 0.4671 THz
mean linewidth THz, kappa_P, kappa_C W/(m K), share %
  0.05  0.3329  0.0033  1.0
  0.10  0.1664  0.0064  3.7
  0.20  0.0832  0.0113  11.9
  0.40  0.0416  0.0152  26.8
  0.80  0.0208  0.0135  39.4
  1.60  0.0104  0.0085  45.0
largest error against wave decay 4.5e-06
-- crossing, splitting 0.004 THz, widths 0.40 THz --
population / unmixed value 20.00 %
population+coherence / unmixed 99.99 %
-- neglected effects --
rms mean free path 0.281 nm, film 10 nm
film boundaries: sum changes -6.44 %
off-diagonal damping, coordinate widths A 0.5, B 0.3 THz:
  sum changes vs diagonal part only: -6.08 %
atomic offset 0.1 nm: kappa_C changes 2.30 %
true local equilibrium: kappa_C -0.003 %
  same at 60 K, splitting 1.2 THz, widths x3: -4.28 %
other harmonic energy density: kappa_C 0.089 %
pair terms / kappa_C 1.9e-06
mean linewidth / frequency 0.0494
at 358 K, widths prop. to T: kappa_P 0.0363, kappa_C 0.0160 W/(m K)
acoustic inputs: 4.0 km/s, 0.1 THz, 3 branches
acoustic branches, rough upper size 2.81 W/(m K)
all good
```
